\section*{Time-Reversal Parity of Second-Order Conductivities, Sorted by Relaxation Time}

\section{What is being compared}

\textbf{Q:} You claim that powers of the relaxation time $\tau$ sort second-order currents by their behaviour under time reversal. But scattering is irreversible. How can a dissipative conductivity have a time-reversal parity at all?

\textbf{A:} The comparison is between two crystals. One has Bloch Hamiltonian $H(\mathbf k)$; its reversed partner has $H_T(\mathbf k)=H^*(-\mathbf k)$, up to a constant unitary matrix that drops out of every trace. Both carry stationary currents in the same static field and have the same scattering rate. A coefficient is odd if it changes sign between the partners and even if it does not. A magnet with its order reversed is such a partner.

\textbf{Q:} Which equation governs the current?

\textbf{A:} I use $\hbar=1$ and electron charge $-1$, so that $\dot{\mathbf k}=-\mathbf E$. The orbital basis does not depend on $\mathbf k$, the bands are isolated, and collisions have one scalar rate $\gamma=1/\tau$. With $\partial_E=\mathbf E\cdot\nabla_{\mathbf k}$, the stationary density matrix and the current are
\begin{align}
0&=\partial_E\rho-i[H,\rho]-\gamma(\rho-\rho_{\rm eq}),\\
j_a&=-\int{\rm Tr}\,[(\partial_aH)\rho].
\end{align}
The integral is over the Brillouin zone with measure $d^dk/(2\pi)^d$; I omit it below when only sums are shown. Let $\rho_{\rm eq}=f(H)$ first, with $f$ the Fermi function. Order by order in the field,
\begin{equation}
\gamma\rho_{s}+i[H,\rho_s]=\partial_E\rho_{s-1},\qquad \rho_0=f(H).
\label{ladder}
\end{equation}

\section{A parity rule before any band formula}

\textbf{Q:} Can the parity be seen without solving this?

\textbf{A:} Yes. Define $\rho_s^T(\mathbf k)=\rho_s^*(-\mathbf k)$. Conjugation changes the sign of $i$, and $\mathbf k\to-\mathbf k$ changes the sign of the derivative. Equation~\eqref{ladder} becomes
\begin{equation}
\gamma\rho_s^T-i[H_T,\rho_s^T]=-\partial_E\rho_{s-1}^T .
\end{equation}
Multiplication by $-1$ gives
\begin{equation}
-\gamma\rho_s^T+i[H_T,\rho_s^T]=\partial_E\rho_{s-1}^T,
\end{equation}
which is the original equation for the partner with $\gamma\to-\gamma$. Since $(\partial_aH)^*(-\mathbf k)=-\partial_aH_T(\mathbf k)$ and the current is real,
\begin{equation}
j_a[H_T,\tau]=-j_a[H,-\tau].
\label{rule}
\end{equation}
Negative $\tau$ is a formal continuation of the expansion coefficients, not a physical state. The coefficient of $\tau^n$ therefore acquires the factor $(-1)^{n+1}$: odd for $n=2$, even for $n=1$, odd for $n=0$. At linear order the same rule makes the Drude term ($\tau^1$) even and the anomalous Hall term ($\tau^0$) odd.

\textbf{Q:} That gives signs, but not the mechanisms. Why should the powers be Drude, dipole and intrinsic terms?

\textbf{A:} For that we need the band basis. Let $\mathcal A_{a,nm}=i\langle n|\partial_a m\rangle$ be the full connection. I write $A^a_{nm}$ for its elements with $n\ne m$, $\xi_{a,n}$ for its diagonal, and $M_{nm}=\sum_aE_aA^a_{nm}$. Differentiating $\rho=\sum|n\rangle\rho_{nm}\langle m|$ also differentiates the states, so
\begin{equation}
(\partial_a\rho)_{nm}\to\partial_a\rho_{nm}-i[\mathcal A_a,\rho]_{nm}\equiv(D_a\rho)_{nm}.
\end{equation}
Put $\varepsilon_{nm}=\varepsilon_n-\varepsilon_m$ and $f_{nm}=f_n-f_m$. For $m\ne n$, differentiating $\langle m|H|n\rangle=0$ gives
\begin{equation}
v^a_{mn}=\langle m|\partial_aH|n\rangle=\varepsilon_{nm}\langle m|\partial_an\rangle=-i\varepsilon_{nm}A^a_{mn}.
\label{vel}
\end{equation}

\section{Solving to second order}

\textbf{Q:} Then start with the first-order density matrix.

\textbf{A:} The commutator of $\mathcal A$ with the diagonal matrix $f$ gives $-iM_{nm}(f_m-f_n)=iM_{nm}f_{nm}$. Hence
\begin{equation}
\rho_{1,nn}=\tau\partial_Ef_n,\qquad
\rho_{1,nm}=\frac{iM_{nm}f_{nm}}{\gamma+i\varepsilon_{nm}} .
\end{equation}
The first is the displaced Fermi sea, the second the field-induced band mixing. The second-order populations obey
\begin{align}
\gamma\rho_{2,nn}&=\tau\partial_E^2f_n-i\sum_m(M_{nm}\rho_{1,mn}-\rho_{1,nm}M_{mn})\nonumber\\
&=\tau\partial_E^2f_n+\sum_m|M_{nm}|^2f_{mn}\left[\frac1{\gamma-i\varepsilon_{nm}}+\frac1{\gamma+i\varepsilon_{nm}}\right].
\end{align}
The bracket is $2\gamma/(\gamma^2+\varepsilon_{nm}^2)$. Dividing by $\gamma$,
\begin{equation}
\rho_{2,nn}=\tau^2\partial_E^2f_n+2\sum_m\frac{|M_{nm}|^2f_{mn}}{\gamma^2+\varepsilon_{nm}^2}.
\label{pop}
\end{equation}

\textbf{Q:} So the $\tau^2$ current is the band velocity times a doubly displaced Fermi sea?

\textbf{A:} Yes. With $v_n^a=\partial_a\varepsilon_n$ and two integrations by parts over the periodic zone,
\begin{equation}
j_a^{(2)}=-\tau^2\sum_n\int v_n^a\partial_E^2f_n
=-\tau^2\sum_n\int f_n\,\partial_a\partial_E^2\varepsilon_n .
\end{equation}
This is the nonlinear Drude term. The partner has $\varepsilon_n(-\mathbf k)$, and three derivatives make the coefficient odd.

\textbf{Q:} Where does one power of $\tau$ come from?

\textbf{A:} From coherences driven by the displaced sea. The diagonal part of $\rho_1$ enters the commutator and gives $i\tau M_{nm}\partial_Ef_{nm}$. Let $R$ be the off-diagonal part of $\rho_1$. For $n\ne m$,
\begin{equation}
\rho_{2,nm}=\frac{i\tau M_{nm}\partial_Ef_{nm}+(D_ER)_{nm}}{\gamma+i\varepsilon_{nm}} .
\label{coh}
\end{equation}
When $\gamma$ is small against every direct gap,
\begin{equation}
\frac1{\gamma+i\varepsilon_{nm}}=\frac1{i\varepsilon_{nm}}\left(1+\frac{i\gamma}{\varepsilon_{nm}}+\dots\right).
\end{equation}
Insert the first source of \eqref{coh} into $-\sum v^a_{mn}\rho_{2,nm}$ and use \eqref{vel}. The energy difference cancels:
\begin{equation}
i\tau\sum_{n\ne m}A^a_{mn}M_{nm}\,\partial_Ef_{nm}
\left(1+\frac{i\gamma}{\varepsilon_{nm}}\right).
\label{two}
\end{equation}
In the leading part, exchange the labels in the term with $f_m$:
\begin{align}
&i\tau\sum_n\partial_Ef_n\sum_m(A^a_{mn}M_{nm}-A^a_{nm}M_{mn})\nonumber\\
&\qquad=2\tau\sum_n\partial_Ef_n\,{\rm Im}\sum_mA^a_{nm}M_{mn},
\end{align}
because the two products are complex conjugates. With the Berry curvature contracted with the field, $\Omega^n_{aE}=-2\,{\rm Im}\sum_mA^a_{nm}M_{mn}$,
\begin{equation}
j_a^{(1)}=-\tau\sum_n\int\partial_Ef_n\,\Omega^n_{aE}
=\tau\sum_n\int f_n\,\partial_E\Omega^n_{aE}.
\end{equation}
This is the Berry curvature dipole. The partner's states are $|n(-\mathbf k)\rangle^*$, so its interband elements are $A^*(-\mathbf k)$ and its curvature is $-\Omega(-\mathbf k)$. The derivative supplies a second minus sign, and the coefficient is even.

\section{The term without $\tau$}

\textbf{Q:} You kept a correction proportional to $\gamma$ in \eqref{two}. Doesn't it spoil the separation?

\textbf{A:} It is part of the $\tau^0$ answer, since $\tau\gamma=1$. Exchanging labels again, now with $\varepsilon_{mn}=-\varepsilon_{nm}$, it becomes
\begin{equation}
-\sum_n\partial_Ef_n\,G^n_{aE}\to\sum_nf_n\partial_EG^n_{aE},
\quad G^n_{aE}=2\,{\rm Re}\sum_m\frac{A^a_{nm}M_{mn}}{\varepsilon_{nm}} .
\label{g1}
\end{equation}
$G^n_{aE}$ is the first-order shift of the electron's position in the field.

The source $D_ER$ also contributes. By \eqref{vel} its current is $\sum A^a_{mn}(D_ER)_{nm}$, with $R_{nm}=M_{nm}f_{nm}/\varepsilon_{nm}$ at this order. Integration by parts moves $D_E$ onto $A^a$ with a minus sign.

\textbf{Q:} With many bands, that derivative contains products through third bands. Do they survive?

\textbf{A:} They cancel. If $U$ collects the eigenvectors, then $\mathcal A_a=iU^\dagger\partial_aU$, and differentiation gives
\begin{equation}
\partial_E\mathcal A_a-\partial_a\mathcal A_E=i[\mathcal A_E,\mathcal A_a].
\end{equation}
The off-diagonal part of $\mathcal A_a$ is $\mathcal A_a-\xi_a$, so for $m\ne n$
\begin{align}
(D_EA^a)_{mn}&=\partial_E\mathcal A_{a,mn}-i[\mathcal A_E,\mathcal A_a-\xi_a]_{mn}\nonumber\\
&=\partial_aM_{mn}+iM_{mn}(\xi_{a,n}-\xi_{a,m}).
\end{align}
Multiply by $-R_{nm}$ and sum. The ratio $f_{nm}/\varepsilon_{nm}$ is symmetric in its labels, so each term may be averaged with its exchanged copy. The $\xi$ terms cancel and the derivatives combine:
\begin{equation}
-\frac12\sum_{n\ne m}\frac{f_{nm}}{\varepsilon_{nm}}\partial_a|M_{nm}|^2
=-\sum_nf_n\sum_m\frac{\partial_a|M_{nm}|^2}{\varepsilon_{nm}} .
\label{g2}
\end{equation}
The interband populations in \eqref{pop} give, after one more relabelling,
\begin{equation}
2\sum_nf_n\sum_m\frac{|M_{nm}|^2v^a_{n-m}}{\varepsilon_{nm}^2},
\qquad v^a_{n-m}=v^a_n-v^a_m .
\label{g3}
\end{equation}
Write $G^n_{EE}=2\sum_m|M_{nm}|^2/\varepsilon_{nm}$. Its derivative is
\begin{equation}
\frac12\partial_aG^n_{EE}=\sum_m\left[\frac{\partial_a|M_{nm}|^2}{\varepsilon_{nm}}-\frac{|M_{nm}|^2v^a_{n-m}}{\varepsilon_{nm}^2}\right].
\end{equation}
Using this to eliminate $\partial_a|M_{nm}|^2$, the sum of \eqref{g1}, \eqref{g2} and \eqref{g3} is
\begin{equation}
j_a^{(0)}=\sum_n\int f_n\left[\partial_EG^n_{aE}-\frac12\partial_aG^n_{EE}
+\sum_m\frac{|M_{nm}|^2v^a_{n-m}}{\varepsilon_{nm}^2}\right].
\label{bare}
\end{equation}
The partner has $G(-\mathbf k)$ and $|M(-\mathbf k)|^2$. Every term carries one more derivative or one velocity, so all are odd.

\textbf{Q:} Is the last term really intrinsic? In a cold insulator the first two integrate to zero over filled bands, but the last need not.

\textbf{A:} That objection is sound. Collisions towards $f(H)$ keep trying to undo the field's band mixing, and they transfer population between bands. Suppose instead that they relax electrons to field-dressed bands. The target then contains the coherence $M_{nm}f_{nm}/\varepsilon_{nm}$, and
\begin{equation}
\rho_{1,nm}=\frac{iM_{nm}f_{nm}+\gamma M_{nm}f_{nm}/\varepsilon_{nm}}{\gamma+i\varepsilon_{nm}}
=\frac{M_{nm}f_{nm}}{\varepsilon_{nm}} .
\end{equation}
These coherences no longer pump populations: the bracket above \eqref{pop} is replaced by $1/(-i\varepsilon_{nm})+1/(i\varepsilon_{nm})=0$. What remains is the mixing contained in the dressed states, $\sum_m|M_{nm}|^2f_{mn}/\varepsilon_{nm}^2$. It is half the earlier population and removes the last term of \eqref{bare}. Second-order coherences in the target affect the current only from order $1/\tau$.

The dressed bands must also be filled. Their mean band energy changes by
\begin{equation}
\sum_m\frac{|M_{nm}|^2}{\varepsilon_{nm}^2}(\varepsilon_m-\varepsilon_n)=-\frac12G^n_{EE}.
\end{equation}
If collisions fill them according to this shifted energy, the extra current is
\begin{equation}
-\sum_nv_n^af'(\varepsilon_n)\left(-\frac12G^n_{EE}\right)
=\frac12\sum_n(\partial_af_n)G^n_{EE}\to-\frac12\sum_nf_n\partial_aG^n_{EE}.
\end{equation}
The dressed-target result is
\begin{equation}
j_{a,\rm dressed}^{(0)}=\sum_n\int f_n(\partial_EG^n_{aE}-\partial_aG^n_{EE}).
\label{dressed}
\end{equation}
Contracting with $E_a$ gives zero, so this is a Hall current that does no work; it also vanishes for filled bands. The $\tau^0$ coefficient thus depends on the relaxation target, while both versions are odd.

\section{A magnetic crystal in numbers}

\textbf{Q:} Show me a case in which all three terms are present.

\textbf{A:} Take one spinless copy of a square-lattice model, $H=d_0+\mathbf d\cdot\boldsymbol\sigma$, with dimensionless $k_x,k_y$ and
\begin{align}
d_0&=w\cos k_x+\lambda(\sin k_x+\tfrac12\sin k_y),\nonumber\\
d_x&=t(1-\cos k_x-\cos k_y),\quad d_y=t\sin k_y,\nonumber\\
d_z&=m+\tfrac12\lambda\sin k_x .
\end{align}
Conjugation with $\mathbf k\to-\mathbf k$ changes only $\lambda\to-\lambda$, so $\lambda$ acts as a magnetic order parameter. I take $t=0.50$, $w=m=0.10$ and $|\lambda|=0.04$ eV, lattice constant $0.40$ nm, chemical potential $0.15$ eV, $300$ K and $\tau=50$ fs. At $\lambda=0.04$ eV the smallest direct gap is $160$ meV, and $\hbar/\tau=13.16$ meV, so their ratio is $12.2$.

For a field along $x$, the transverse response with the bare target, in nm\,$\mu$A/V$^2$, is

\begin{center}
\begin{tabular}{lrrr}
$\lambda$ (eV) & $\tau^2$ & $\tau^1$ & $\tau^0$\\
$+0.04$ & $-358.73$ & $-216.14$ & $-1.41$\\
$0$ & $0$ & $-320.37$ & $0$\\
$-0.04$ & $358.73$ & $-216.14$ & $1.41$
\end{tabular}
\end{center}

All other settings are held fixed. The dipole term is even in $\lambda$ but not independent of it. It has no $x$ component because $\Omega_{xx}=0$.

\textbf{Q:} Do the three powers add up to the full response?

\textbf{A:} At $\lambda=+0.04$ eV they sum to $-576.28$, while the kinetic equation at finite $\tau$ gives $-576.01$. The difference, $0.26$ before rounding of the two totals, is small against the total but is $19\%$ of the $\tau^0$ term. By \eqref{rule} the $1/\tau$ part of this remainder is even, so subtracting the two magnetic states removes it.

In a field of $10^4$ V/m the second-order part of the transverse sheet current is
\begin{equation}
-576.01\times10^{-15}\times(10^4)^2\ {\rm A/m}=-57.6\ \mu{\rm A/m}.
\end{equation}
The linear longitudinal current is $0.2549\ {\rm mS}\times10^4\ {\rm V/m}=2.55$ A/m. There is also a linear transverse current of about $0.105$ A/m, of which $0.089$ A/m is odd in $\lambda$ (the anomalous Hall current). It is far larger than the second-order part and is removed by averaging over the two signs of the field.

\textbf{Q:} So reversing the magnet isolates the intrinsic term?

\textbf{A:} No. The linear anomalous Hall current reverses too. Even within second order in the field, the part that changes sign is the sum of the $\tau^2$ and $\tau^0$ terms, up to corrections of order $1/\tau^2$. Here the intrinsic part is $0.4\%$ of the transverse Drude part. Equality would need
\begin{equation}
\tau=50\ {\rm fs}\,\sqrt{1.408/358.73}=3.1\ {\rm fs},
\end{equation}
where gap times $\tau/\hbar$ is only $0.76$ and the expansion has failed.

The target matters too. The bare transverse value is $-0.97-0.44=-1.41$; the dressed value is $-0.97-1.15=-2.12$. Along $x$ the bare value is $2.31$, while the dressed one is zero.

\section{Real conductors}

\textbf{Q:} Would a real antiferromagnetic metal show these numbers?

\textbf{A:} No. The bands are those of a simple model, not those of a real antiferromagnet such as CuMnAs. Spread over $0.40$ nm, the sheet conductivity corresponds to about $160\ \mu\Omega$\,cm, plausible for a poor metal. The upper band holds $7.6\times10^{12}$ electrons per cm$^2$, which is low for a metallic layer. One difference is qualitative. Ideal CuMnAs is symmetric under inversion combined with time reversal, which forces the curvature summed over each degenerate band pair to vanish. The dipole term, $-216$ here, would then be zero.

Real devices also break the assumption of constant $\tau$. With a lifetime inversely proportional to the band splitting, normalized to the thermally weighted splitting in the upper band, the dipole term is multiplied by $1.60$. The Drude term is multiplied by $-0.67$ along $x$ and $-1.88$ along $y$: even its sign changes. The sizes belong to this lifetime law; a lifetime inversely proportional to the density of states also reverses the signs, but with factors near $-2.3$ along $x$ and $-1$ along $y$. These factors hold at fixed chemical potential; at fixed electron density they differ, most strongly along $x$. The parities remain, because the partner's lifetime is $\tau_n(-\mathbf k)$. The constant-$\tau$ Drude values are therefore no forecast for a device.

\textbf{Q:} And what else could overturn the classification?

\textbf{A:} Side jump and skew scattering need a collision model beyond a scalar rate. They can compete with the dipole and intrinsic terms, and I have not sized them. A measured power of $\tau$ therefore does not identify a mechanism by itself.

The field itself is a lesser concern here. The energy gained during $\tau$ is about $0.006\,k_BT$, the estimated interband tunnelling exponent is about $10^4$, and heating is about $0.02$ K for an assumed cooling time of 1 ps. These effects are small against the total second-order current but not against its $\tau^0$ part, which is $0.14\ \mu$A/m in the transverse direction: the third-order transverse current is $0.06\ \mu$A/m, and the heating shifts the linear transverse current by about $1.4\ \mu$A/m. Both are odd in the field and are separated from the second-order current by reversing it. The expansion does fail when $\hbar/\tau$ reaches the smallest direct gap, since the series in $\gamma/\varepsilon_{nm}$ then stops converging. The remaining values are in the numerical output.

\section*{Table of computed values}
\begin{verbatim}
lattice constant 0.40 nm, hopping t 0.50 eV
tilt 0.10 eV, mass 0.10 eV, order lam 0.04 eV
chemical potential 0.15 eV, T 300 K, kT 25.85 meV
tau 50 fs, hbar/tau 13.16 meV
smallest direct gap 0.1601 eV
gap*tau/hbar 12.16
electrons in upper band 7.606e+12 cm^-2
Second-order response, field along x, unit nm uA/V^2
lam +0.04 eV tau^2: x -2783.4, y -358.73
lam +0.04 eV tau^1: x 0, y -216.14
lam +0.04 eV tau^0: x 2.3107, y -1.4081
lam +0.00 eV tau^2: x 0, y 0
lam +0.00 eV tau^1: x 0, y -320.37
lam +0.00 eV tau^0: x 0, y 0
lam -0.04 eV tau^2: x 2783.4, y 358.73
lam -0.04 eV tau^1: x 0, y -216.14
lam -0.04 eV tau^0: x -2.3107, y 1.4081
Parts of the tau^0 term at +lam, same unit
wave-packet part: x 2.8466, y -0.96862
bare-relaxation part: x -0.53587, y -0.4395
energy-shift part: x -2.8466, y -1.1502
dressed-target total: x 0, y -2.1188
full kinetic response: x -2781.1, y -576.01
beyond tau^0: x 0.004913, y 0.2632
field 1.0e+04 V/m
second-order sheet current: x -278.1, y -57.6 uA/m
Lifetime inversely proportional to band splitting:
tau^2 ratio to constant tau: x -0.670, y -1.877
tau^1 ratio to constant tau: y 1.595
field energy gain per tau over kT 5.88e-03
tunnelling exponent 1.007e+04
linear sheet conductivity xx 0.2549 mS
electron heating 0.0173 K for 1.0 ps cooling time
\end{verbatim}
